# Uniform mass transfer beneath a fountain or impinging jet

The flow near the axis of a laminar jet that meets a flat cathode along its normal is modelled as a stagnation flow, whose outer radial velocity is taken to be $ar$ at every radius $r$. In this model, under the premises below, the limiting mass-transfer coefficient of the depositing ion is the same at every radius. At large Schmidt number it tends to $C\,a^{1/2}D^{2/3}\nu^{-1/6}$, where $D$ is the diffusivity of the ion, $\nu$ the kinematic viscosity of the bath, and $C=$ 0.850.

## 1. Premises and conventions

The cathode is the plane $z=0$ and the liquid fills $z>0$. The distance from the jet axis is $r$. The velocity $\mathbf v$ has radial component $u$ and axial component $w$, so flow towards the cathode has $w<0$.

- **P1. Wall.** The cathode is flat, unbounded, impermeable and at rest, with no slip. Its displacement by the growing deposit is left out.
- **P2. Liquid.** The liquid is Newtonian and incompressible, with constant density $\rho$ and kinematic viscosity $\nu$, both independent of the ion concentration. The flow is steady, laminar, axisymmetric and free of swirl.
- **P3. Stagnation flow.** At each height $u$ is proportional to $r$. Far from the wall $u\to ar$, with a constant strain rate $a>0$, and the radial pressure gradient is that of the inviscid flow with this velocity.
- **P4. Ion transport.** The ion is dilute, has molar concentration $c$ and constant diffusivity $D$, and does not react in the liquid. Its flux is $\mathbf N=c\mathbf v-D\nabla c$. Migration is left out, as the model of a bath with excess supporting electrolyte.
- **P5. Limiting condition.** The concentration is steady and bounded. It vanishes on the whole cathode and tends to the bulk value $c_b$, uniformly in $r$, as $z\to\infty$.
- **P6. Large Schmidt number.** $\mathrm{Sc}=\nu/D\gg1$. This premise is first used in Section 6.

With constant density, gravity is absorbed into the pressure $p$. An upward fountain under a face-down wafer and a downward jet on a face-up wafer therefore obey the same equations.

At the wall $\mathbf v=0$, so the ion arrives by diffusion. The local limiting mass-transfer coefficient $k$ and the limiting current density $j_L$ of the ion are defined by

$$k(r)=\frac{D}{c_b}\left.\frac{\partial c}{\partial z}\right|_{z=0},\qquad j_L=nFkc_b. \tag{1}$$

Here $n$ is the number of electrons taken up per ion and $F$ is the Faraday constant. Cathodic current is counted positive.

## 2. The flow

Under P2, continuity and the Navier–Stokes equations read

$$\frac1r\frac{\partial(ru)}{\partial r}+\frac{\partial w}{\partial z}=0, \tag{2}$$

$$u\frac{\partial u}{\partial r}+w\frac{\partial u}{\partial z}=-\frac1\rho\frac{\partial p}{\partial r}+\nu\left(\nabla^2u-\frac{u}{r^2}\right), \tag{3}$$

$$u\frac{\partial w}{\partial r}+w\frac{\partial w}{\partial z}=-\frac1\rho\frac{\partial p}{\partial z}+\nu\nabla^2w, \tag{4}$$

with $\nabla^2=\partial_r^2+r^{-1}\partial_r+\partial_z^2$.

**Outer flow.** For $u=ar$, equation (2) gives $\partial w/\partial z=-2a$. Equation (3) gives

$$\frac{\partial p}{\partial r}=-\rho a^2r. \tag{5}$$

**Similarity form.** The length that can be built from $a$ and $\nu$ is $\ell=(\nu/a)^{1/2}$. Put $\eta=z/\ell$, and let a prime denote $d/d\eta$. By P3 the radial velocity can be written $u=arf'(\eta)$, with the constant of integration fixed by $f(0)=0$. Equation (2) becomes $\partial w/\partial z=-2af'$. Integrating from the impermeable wall,

$$u=ar\,f'(\eta),\qquad w=-2(a\nu)^{1/2}f(\eta). \tag{6}$$

The axial velocity does not depend on $r$.

**Axial momentum.** With (6), the radial derivatives of $w$ drop out of (4), which leaves

$$-\frac1\rho\frac{\partial p}{\partial z}=a(a\nu)^{1/2}\left(4ff'+2f''\right).$$

The right side contains no $r$, so $\partial^2p/\partial r\,\partial z=0$. The radial pressure gradient thus has its outer value (5) at every height. Integration gives

$$p=p_0-\tfrac12\rho a^2r^2-2\rho a\nu\left(f^2+f'\right),$$

where $p_0$ is the pressure at the stagnation point.

**Radial momentum.** The terms of (3) are:

- radial convection, $u\,\partial_ru=a^2rf'^2$;
- axial convection, $w\,\partial_zu=-2a^2rff''$;
- pressure, $-\rho^{-1}\partial_rp=a^2r$;
- axial viscous term, $\nu\,\partial_z^2u=a^2rf'''$;
- radial viscous terms, $\nu(\partial_r^2u+r^{-1}\partial_ru-u/r^2)=0$, because $u$ is linear in $r$.

Each nonzero term carries the factor $a^2r$. Dividing it out,

$$f'''+2ff''-f'^2+1=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1. \tag{7}$$

The condition $f'(0)=0$ is no slip, and $f'(\infty)=1$ is P3. No term of (2)–(4) has been dropped in reaching (7).

Define the wall constant $s=f''(0)$. The shear rate at the wall is

$$\left.\frac{\partial u}{\partial z}\right|_{z=0}=\beta r,\qquad \beta=s\,a^{3/2}\nu^{-1/2}. \tag{8}$$

## 3. The function f and the wall constant

### Signs and bounds

Differentiate (7). The terms $2f'f''$ and $-2f'f''$ cancel, so

$$f''''+2ff'''=0. \tag{9}$$

This is a linear first-order equation for $f'''$. At the wall, (7) gives $f'''(0)=-1$. Hence

$$f'''=-e^{-2\Phi},\qquad \Phi(\eta)=\int_0^\eta f(t)\,dt. \tag{10}$$

The signs follow in order.

1. By (10), $f'''<0$, so $f''$ decreases.
2. A decreasing $f''$ must tend to zero, because $f'$ has a finite limit. Therefore $f''>0$.
3. Then $f'$ rises from 0 to 1, and $f$ is positive and increasing for $\eta>0$.
4. Then $\Phi$ is positive and convex, and it grows at least linearly at large $\eta$.
5. Since $\Phi\ge0$, equation (10) gives $-1\le f'''<0$.

Integrate the last inequality from the wall, using $f''(0)=s$ and $f'(0)=f(0)=\Phi(0)=0$. Three and four integrations give, for all $\eta\ge0$,

$$\frac{s\eta^2}{2}-\frac{\eta^3}{6}\le f\le\frac{s\eta^2}{2},\qquad \frac{s\eta^3}{6}-\frac{\eta^4}{24}\le\Phi\le\frac{s\eta^3}{6}. \tag{11}$$

Two integral identities also follow from (10). The first is the integral of $-f'''$. The second comes from integrating $-\eta f'''$ by parts, where $\eta f''\to0$ because $f''$ decays at least exponentially:

$$\int_0^\infty e^{-2\Phi}d\eta=s,\qquad \int_0^\infty\eta\,e^{-2\Phi}d\eta=\int_0^\infty f''d\eta=1. \tag{12}$$

### Taylor series

Leibniz's rule applied to (9) gives

$$f^{(i+4)}=-2\sum_{m=0}^{i}\binom{i}{m}f^{(m)}f^{(i-m+3)},\qquad i=0,1,2,\dots \tag{13}$$

Given $f$, $f'$ and $f''$ at a point, (7) supplies $f'''$ and (13) supplies each higher derivative. At the wall the fourth and fifth derivatives vanish, the sixth is $2s$ and the seventh is $-2$. Thus

$$f=\frac{s\eta^2}{2}-\frac{\eta^3}{6}+\frac{s\eta^6}{360}-\frac{\eta^7}{2520}+\dots \tag{14}$$

### Value of s

The outer condition fixes $s$, which is found by shooting.

1. Choose a trial value and start from $(f,f',f'')=(0,0,s)$.
2. Form the Taylor polynomial of degree 12 from (7) and (13). Use it and its first two derivatives to advance $\eta$ by $1/2$.
3. Take eight such steps, to $\eta=4$, and record the residual $f'(4)-1$.
4. Correct the trial value by the secant rule.

| Trial value of $s$ | Residual $f'(4)-1$ |
|---|---|
| 1.31 | −0.0102 |
| 1.32 | 0.0426 |
| 1.31194 (secant) | 2 × 10⁻⁵ |

The first two residuals have opposite signs and bracket the root. One further secant step gives

$s=$ 1.3119.

Imposing the outer condition at $\eta=7/2$ instead of $\eta=4$ shifts $s$ by 8 × 10⁻⁷. On the profile of the third row, the two integrals in (12), taken up to $\eta=4$, are 1.3119 and 0.99999, in agreement with the identities.

## 4. The concentration field

By P4 and P5, $\nabla\cdot\mathbf N=0$. With $\nabla\cdot\mathbf v=0$ this becomes

$$\mathcal Lc\equiv u\frac{\partial c}{\partial r}+w\frac{\partial c}{\partial z}-D\nabla^2c=0. \tag{15}$$

Neither $w$ nor the boundary values of $c$ depend on $r$. The velocity $u$ does, but it multiplies $\partial c/\partial r$. Try therefore $c=c_b\,\theta(\eta)$. Radial convection and radial diffusion both vanish, and (15) reduces to

$$-2(a\nu)^{1/2}f\,\frac{\theta'}{\ell}=D\,\frac{\theta''}{\ell^2}.$$

Since $(a\nu)^{1/2}\ell=\nu$,

$$\theta''+2\,\mathrm{Sc}\,f\,\theta'=0,\qquad\theta(0)=0,\quad\theta(\infty)=1. \tag{16}$$

One integration gives $\theta'=\theta'(0)\,e^{-2\,\mathrm{Sc}\,\Phi}$. A second integration and the two boundary values give

$$\theta(\eta)=\frac1J\int_0^\eta e^{-2\,\mathrm{Sc}\,\Phi(t)}dt,\qquad J(\mathrm{Sc})=\int_0^\infty e^{-2\,\mathrm{Sc}\,\Phi}d\eta. \tag{17}$$

The integral $J$ converges for each $\mathrm{Sc}>0$, because $\Phi$ grows at least linearly. Insert $\theta'(0)=1/J$ in (1):

$$k=\frac{D}{\ell\,J(\mathrm{Sc})}=\frac{D}{J(\mathrm{Sc})}\left(\frac a\nu\right)^{1/2}. \tag{18}$$

The radius does not appear in (18). P6 has not been used, so the uniformity holds at any Schmidt number.

For $\mathrm{Sc}=1$, the first identity in (12) gives $J=s$. In that case $k=(a\nu)^{1/2}/s$.

## 5. Uniqueness of the concentration field

Section 4 assumed that $c$ is independent of $r$. To justify this, we show that (15) with P5 has no second smooth solution.

Let $\Delta$ be the difference of two solutions. It is bounded, obeys $\mathcal L\Delta=0$, vanishes at $z=0$, and tends to zero uniformly in $r$ as $z\to\infty$.

**Reduction to a layer.** Fix a tolerance $\sigma>0$. Choose a height $H$ such that $|\Delta|\le\sigma$ for $z\ge H$.

**Comparison function.** On $0\le z\le H$, let $\psi(z)$ solve the linear equation

$$w\frac{d\psi}{dz}-D\frac{d^2\psi}{dz^2}=5D.$$

A solution exists because $w(z)$ is continuous. Adding a constant makes $\psi\ge0$ on the interval. Put $W=r^2+\psi$. Since $\nabla^2r^2=4$ and $f'\ge0$,

$$\mathcal LW=2ar^2f'-4D+5D=2ar^2f'+D>0.$$

**Maximum argument.** For any $\mu>0$, consider $V=\Delta-\sigma-\mu W$ in the layer.

- On the faces $z=0$ and $z=H$, $V\le0$.
- At large $r$, $V<0$, because $\Delta$ is bounded and $W$ grows as $r^2$.
- Inside the layer, $\mathcal LV=-\mu\,\mathcal LW<0$.

Suppose that $V$ is positive somewhere. It then attains a maximum at an interior point, which may lie on the axis. There $\nabla V=0$ and $\nabla^2V\le0$, so $\mathcal LV\ge0$. This contradicts the third property, and hence $\Delta\le\sigma+\mu W$ in the layer.

Letting $\mu\to0$ gives $\Delta\le\sigma$ throughout the liquid. Letting $\sigma\to0$ gives $\Delta\le0$. The same argument applied to $-\Delta$ gives $\Delta=0$.

Thus (17) is the unique solution, and the uniformity of $k$ follows from P1–P5.

## 6. The limit of large Schmidt number

### Scaling

At large $\mathrm{Sc}$ the integrand of $J$ falls off at small $\eta$, where $\Phi\simeq s\eta^3/6$ by (14). The exponent is then $\mathrm{Sc}\,s\eta^3/3$. To make this equal to $\xi^3$, define

$$\eta=\varepsilon\xi,\qquad\varepsilon=\left(\frac{3}{s\,\mathrm{Sc}}\right)^{1/3}. \tag{19}$$

The substitution $t=\xi^3$ gives the integrals needed:

$$\int_0^\infty\xi^me^{-\xi^3}d\xi=\frac13\,\Gamma\!\left(\frac{m+1}{3}\right). \tag{20}$$

For $m=0$ the value is $\tfrac13\Gamma(1/3)=\Gamma(4/3)$. The limit of $J$ is now obtained by bounding it on both sides.

### Lower bound on J

By (11), $2\,\mathrm{Sc}\,\Phi\le\xi^3$. Therefore

$$J\ge J_\infty\equiv\varepsilon\,\Gamma(4/3). \tag{21}$$

### Upper bound on J

Split the integral at $\eta=1$. Below this point use the lower bound on $\Phi$ in (11). Above it, the convex function $\Phi$ lies over its tangent:

$$\Phi(\eta)\ge\Phi(1)+f(1)(\eta-1).$$

By (11), $2\Phi(1)\ge(4s-1)/12$ and $2f(1)\ge s-1/3$. Both numbers are positive for the value of $s$ found above. Integrating the exponential of the tangent gives

$$J\le J_+\equiv\int_0^1\exp\!\left[-\mathrm{Sc}\left(\frac{s\eta^3}{3}-\frac{\eta^4}{12}\right)\right]d\eta+\frac{e^{-\mathrm{Sc}(4s-1)/12}}{\mathrm{Sc}\,(s-1/3)}. \tag{22}$$

### The bounds meet

In the variable $\xi$, the first term of (22) is

$$\varepsilon\int_0^{1/\varepsilon}\exp\!\left(-\xi^3+\frac{\varepsilon\xi^4}{4s}\right)d\xi.$$

On this range $\varepsilon\xi\le1$. The integrand is therefore at most $\exp[-(1-1/(4s))\xi^3]$, which is integrable and independent of $\varepsilon$. At fixed $\xi$ the integrand tends to $e^{-\xi^3}$ as $\varepsilon\to0$. By dominated convergence the integral tends to $\Gamma(4/3)$.

The second term of (22) decays exponentially in $\mathrm{Sc}$, so it vanishes faster than any power of $\varepsilon$. Hence $J_+/J_\infty\to1$, and with (21), $J/J_\infty\to1$.

### Result

Insert $J_\infty$ in (18):

$$k_\infty=\frac{D}{\Gamma(4/3)}\left(\frac a\nu\right)^{1/2}\left(\frac{s\nu}{3D}\right)^{1/3}.$$

The power of $D$ is $1-\tfrac13=\tfrac23$, and the power of $\nu$ is $-\tfrac12+\tfrac13=-\tfrac16$. Thus

$$\boxed{\,k_\infty=C\,a^{1/2}D^{2/3}\nu^{-1/6},\qquad C=\frac{(s/3)^{1/3}}{\Gamma(4/3)}\,} \tag{23}$$

With $s=$ 1.3119 and $\Gamma(4/3)=$ 0.89298, the coefficient is $C=$ 0.850.

Equation (23) is the limiting coefficient at every radius under P1–P6. At any finite Schmidt number, (21) and (22) give

$$\frac{D}{\ell J_+}\le k\le k_\infty. \tag{24}$$

The coefficient $C$ belongs to the convention $u\to ar$. In terms of the outer axial strain rate $A=-\partial w/\partial z=2a$, the same result reads $k_\infty=(C/\sqrt2)\,A^{1/2}D^{2/3}\nu^{-1/6}$, with $C/\sqrt2=$ 0.601.

### Profile and layer thickness

The same limit, taken in (17), gives

$$\frac{c}{c_b}=\frac{1}{\Gamma(4/3)}\int_0^{z/\delta}e^{-\xi^3}d\xi,\qquad\delta=\varepsilon\ell=\left(\frac{3D}{\beta}\right)^{1/3}. \tag{25}$$

The Nernst thickness, defined as $\delta_N=D/k_\infty$, equals $\Gamma(4/3)\,\delta$. The ratio of the diffusion length $\delta$ to the viscous length $\ell$ is $\varepsilon$, which falls as $\mathrm{Sc}^{-1/3}$. In this limit the flow enters through the single quantity $\beta$, the radial gradient of the wall shear rate in (8).

## 7. First correction at finite Schmidt number

Integrating (14) gives $\Phi=s\eta^3/6-\eta^4/24+O(\eta^7)$. With (19),

$$2\,\mathrm{Sc}\,\Phi=\xi^3-\frac{\varepsilon\xi^4}{4s}+O(\varepsilon^4\xi^7).$$

Expand the integrand of $J$ to first order in $\varepsilon$. On $\eta\le1$ the remainder is bounded by $\varepsilon^2$ times a polynomial in $\xi$ times the dominating function of Section 6. The range $\eta>1$ contributes an exponentially small amount, as in (22). Equation (20) with $m=4$ then gives

$$J=\varepsilon\left[\Gamma(4/3)+\frac{\varepsilon\,\Gamma(5/3)}{12s}+O(\varepsilon^2)\right].$$

Taking the reciprocal and inserting it in (18),

$$k=k_\infty\left[1-b\,\mathrm{Sc}^{-1/3}+O(\mathrm{Sc}^{-2/3})\right],\qquad b=\left(\frac3s\right)^{1/3}\frac{\Gamma(5/3)}{12s\,\Gamma(4/3)}. \tag{26}$$

Numerically $b=$ 0.0846. The correction is negative, in agreement with (24). It comes from the term $-\eta^3/6$ in $f$, which makes the inflow weaker than its leading parabolic form. Like $k_\infty$, it is independent of radius.

## 8. Consequences

### Ion balance

The wall shear rate (8) grows in proportion to $r$, yet $k$ is constant. A balance over a cylinder of radius $r$ connects the two facts. The radial flow carries the ion deficit $c_b-c$ out through the side of the cylinder at the rate

$$Q=2\pi r\int_0^\infty u\,(c_b-c)\,dz=2\pi r^2a\ell c_b\int_0^\infty f'(1-\theta)\,d\eta.$$

Integrate by parts. The boundary terms vanish, because $f(0)=0$ and $1-\theta$ decays at least exponentially while $f\le\eta$. Then use (16):

$$\int_0^\infty f'(1-\theta)\,d\eta=\int_0^\infty f\theta'\,d\eta=\frac{\theta'(0)}{2\,\mathrm{Sc}}.$$

Since $a\ell/\mathrm{Sc}=D/\ell$,

$$Q=\pi r^2kc_b. \tag{27}$$

This equals the rate of deposition on the enclosed disc. The perimeter and the radial velocity each supply one factor of $r$. The outflow of depleted liquid therefore grows as the plated area does, with no change in the thickness of the depleted layer.

### Jet variables

For a nozzle of diameter $d$ and mean exit speed $U$, write $a=\chi U/d$. This defines the dimensionless strain rate $\chi$, which is a datum of the outer flow. With $\mathrm{Re}=Ud/\nu$ and $\mathrm{Sh}=k_\infty d/D$, equation (23) becomes

$$\mathrm{Sh}=C\,\chi^{1/2}\,\mathrm{Re}^{1/2}\,\mathrm{Sc}^{1/3}. \tag{28}$$

For a given bath at fixed $\chi$ and $d$, the limiting current grows as $U^{1/2}$. Doubling it takes four times the jet speed.

### Growth of the deposit

Let each reduced ion join a dense film of mass density $\rho_d$, made of atoms of mass $m_a$. With $N_A$ the Avogadro constant, the film thickness $h$ grows at the limiting current according to

$$\frac{dh}{dt}=\frac{N_Am_a}{\rho_d}\,kc_b. \tag{29}$$

The right side contains no $r$, so the film gains the same thickness at every radius.

## 9. Illustration: Ni²⁺ under a submerged laminar jet

A submerged jet plates nickel on the metal seed layer of a wafer by the reaction $\mathrm{Ni^{2+}}+2e^-\to\mathrm{Ni}$, so $n=2$. The wafer is represented by the unbounded plane of P1, and P2–P5 are taken to hold.

**Given conditions.** The nozzle diameter is $d=$ 10 mm and the exit speed is $U=$ 0.1 m/s. The bulk concentration of Ni²⁺ is $c_b=$ 20 mol/m³. The mass of a nickel atom is $m_a=$ 58.69 amu.

**Assumed parameters.** The model bath has an assumed viscosity $\nu=$ 10⁻⁶ m²/s and an assumed ion diffusivity $D=$ 7 × 10⁻¹⁰ m²/s. The jet has an assumed $\chi=$ 0.5, and the film an assumed density $\rho_d=$ 9 g/cm³. The results below are those of this model.

**Flow and length scales.**

| Quantity | Value |
|---|---|
| Strain rate $a=\chi U/d$ | 5 s⁻¹ |
| Reynolds number $\mathrm{Re}$ | 1000 |
| Schmidt number $\mathrm{Sc}$ | 1429 |
| Viscous length $\ell$ | 447 µm |
| Ratio $\varepsilon$, from (19) | 0.117 |
| Diffusion length $\delta$, from (25) | 52.3 µm |
| Nernst thickness $\delta_N$ | 46.7 µm |

**Mass-transfer coefficient.** For comparison with (23), the integral $J$ is evaluated by quadrature over $0\le\eta\le1/2$, with the wall polynomial of degree 12 for $f$. The tangent argument of Section 6, applied at $\eta=1/2$, bounds the omitted part by a fraction 4.8 × 10⁻³³ of $J$.

| Formula | $k$ in µm/s |
|---|---|
| Large-Sc limit (23), the upper bound in (24) | 14.984 |
| With the first correction (26) | 14.872 |
| Quadrature in (18) | 14.870 |
| Lower bound in (24) | 14.870 |

The limit (23) exceeds the quadrature value by 0.77 %. It corresponds to $\mathrm{Sh}=$ 214 in (28).

**Current and growth.** With the quadrature value of $k$, equation (1) gives $j_L=$ 5.74 mA/cm². A disc of radius 2 mm about the axis draws a nickel current of 0.721 mA. By (29) the film grows at 1.94 nm/s and reaches a thickness of 1 µm in 516 s.

Across this disc the wall shear rate (8) rises from zero on the axis to 29.3 s⁻¹ at the rim. The limiting current density is 5.74 mA/cm² on the axis, at the rim and at every radius between them.